High-spin and low-spin octahedral ions: pairing energies from Racah parameters

Premises and conventions. An ion carries n electrons in a d shell at the centre of a regular octahedron with ligands along x, y and z. The five orbitals share one radial function R(r). The cubic field splits them into a lower triplet t₂ and an upper doublet e, with Δ = 10Dq = ε(e) − ε(t₂) > 0. Spin–orbit coupling is left out. On the unit sphere, with N² = 15/(4π), the real orbitals are

t₂: ζ = N xy, ξ = N yz, η = N zx
e: v = (N/2)(x² − y²), u = (N/√12)(2z² − x² − y²)

The Coulomb integral J(a,b) is the repulsion between the densities a² and b². The exchange integral K(a,b) is the self-repulsion of the product ab. For a = b both equal U. A pair of electrons contributes J if the spins are opposite and J − K if they are parallel. The diagonal approximation takes the energy of a state as the expectation value in one determinant of fixed occupation, without mixing between configurations.

The radial integrals are Fᵏ = (e²/4πε₀)∬ (r<ᵏ/r>ᵏ⁺¹) R²(r₁)R²(r₂) r₁²r₂² dr₁dr₂, where k is a label and r<, r> are the smaller and larger radius. With f₂ = F²/49 and f₄ = F⁴/441, the Racah parameters are

A = F⁰ − 49f₄, B = f₂ − 5f₄, C = 35f₄.

Problem 1. Coulomb and exchange integrals

Find U for the d orbitals, and K and J for the pairs (ξ,η), (u,v) and (ζ,v).

Solution. Expand 1/r₁₂ in Legendre polynomials Pₖ(cos γ), where γ is the angle between the two position vectors. If w(k) denotes the integral over the sphere of the squared rank-k part of ab, the addition theorem gives

K(a,b) = Σₖ [4π/(2k+1)] w(k) Fᵏ.

Products of two d orbitals contain k = 0, 2, 4. For a ≠ b the part k = 0 vanishes by orthogonality.

To extract the rank-2 part, let g and h be the harmonic quadratic polynomials of the two orbitals. Then gh = H₄ + r²q, with H₄ harmonic of degree four and q harmonic of degree two. Since ∇²(gh) = 2∇g·∇h and ∇²(r²q) = 14q, it follows that q = ∇g·∇h/7. The three pairs give

ξη: q = xy/7, so w(2) = N²/49 = 15/(196π)
uv: q = −(4/7)(x² − y²), so w(2) = (16/49)(N²/12) = 20/(196π)
ζv: q = 0, so w(2) = 0

Direct integration over the sphere gives ∫(ab)² dΩ = 5/(28π) = 35/(196π) for each of the three products. The remainders are w(4) = 20/(196π), 15/(196π) and 35/(196π). Hence

K(ξ,η) = 3f₂ + 20f₄ = 3B + C
K(u,v) = 4f₂ + 15f₄ = 4B + C
K(ζ,v) = 35f₄ = C

For U take the orbital u, which is symmetric about z and equals √(5/4π) P₂(cos θ). For such a density the coefficient of Fᵏ is (∫u²Pₖ dΩ)². With s = cos θ, the integral is (5/2)∫P₂²(s)Pₖ(s) ds from −1 to 1, which equals 1, 2/7 and 2/7 for k = 0, 2 and 4. Therefore

U = F⁰ + (4/49)(F² + F⁴) = A + 4B + 3C.

The other orbitals follow by symmetry. A rotation about z mixes ξ with η, and also ζ with v; a threefold rotation about [111] mixes u with v. Each can be chosen to turn the pair (a,b) by an angle that is no multiple of 90°. Under it a² + b² is unchanged, while (a² − b², 2ab) turns as a two-component vector. Invariance of the repulsion then demands that a² − b² has no interaction with a² + b², and that a² − b² and 2ab have equal self-repulsion. The first condition gives U(a) = U(b). The second gives 2·U − 2·J = 4·K, or J = U − 2·K. With the cubic equivalence of ξ, η and ζ, all five orbitals share the same U, and

J(ξ,η) = A − 2B + C
J(u,v) = A − 4B + C
J(ζ,v) = A + 4B + C

By cubic symmetry every pair within t₂ has the values of (ξ,η), written J(t) and K(t) below.

Problem 2. High-spin energies

Find the Coulomb energies of the high-spin states of d⁴ to d⁷.

Solution. Sum over a complete set b of the five orbitals while a is held fixed. The density Σb² = 5/(4π) is spherical, so

Σ J(a,b) = 5·F⁰ = 5·A + 7·C.

For exchange, use Σ b(1)b(2) = (5/4π)P₂(cos γ). The product P₂Pₖ contains P₂ with the coefficient (5/2)∫P₂²Pₖ ds found above, and the other ranks give zero between two d orbitals. Thus

Σ K(a,b) = F⁰ + (2/7)(F² + F⁴) = A + 14B + 7C.

An electron in a half-filled shell of parallel spins therefore has the interaction energy 4·A − 14·B with the other four. An added electron of opposite spin has the interaction energy 5·A + 7·C with the five, whichever orbital it enters.

d⁵, t₂³e²: half of 5(4·A − 14·B), which is 10·A − 35·B
d⁴, t₂³e¹: one electron removed, 6·A − 21·B
d⁶, t₂⁴e²: one opposite spin added, 15·A − 35·B + 7·C
d⁷, t₂⁵e²: two opposite spins added in t₂, with the mutual energy J(t) − K(t) = A − 5·B, 21·A − 40·B + 14·C

Problem 3. Low-spin energies

Find the Coulomb energies for t₂⁴ (S = 1), t₂⁵ (S = 1/2), t₂⁶ (S = 0) and t₂⁶e¹ (S = 1/2).

Solution. A doubly occupied orbital contributes U. Two doubly occupied orbitals repel with 4·J − 2·K, a doubly and a singly occupied one with 2·J − K, and two single parallel spins with J − K. Counting pairs gives

t₂⁴: U + 5·J(t) − 3·K(t) = 6·A − 15·B + 5·C
t₂⁵: 2·U + 8·J(t) − 4·K(t) = 10·A − 20·B + 10·C
t₂⁶: 3·U + 12·J(t) − 6·K(t) = 15·A − 30·B + 15·C

For d⁷ add one e electron to t₂⁶. Its interaction with the three opposite spins is the full-shell sum less the two terms within e:

5·A + 7·C − U − J(u,v) = 3·A + 3·C.

Its interaction with the three parallel spins is

4·A − 14·B − [J(u,v) − K(u,v)] = 3·A − 6·B.

The total for t₂⁶e¹ is 21·A − 36·B + 18·C.

Problem 4. The criterion

Let m electrons move from e to t₂ between the high-spin and low-spin states. Define P by E(low) − E(high) = m(P − Δ), and find P for each n. Order the four values at fixed B and C.

Solution. Subtract the energies of Problem 2 from those of Problem 3.

d⁴: m = 1, difference 6B + 5C, P = 6B + 5C
d⁵: m = 2, difference 15B + 10C, P = (15/2)B + 5C
d⁶: m = 2, difference 5B + 8C, P = (5/2)B + 4C
d⁷: m = 1, difference 4B + 4C, P = 4B + 4C

The parameter A cancels because the number of electron pairs is the same on both sides. The low-spin state lies below the high-spin state if Δ > P, and above it if Δ < P.

Both B and C are positive. C is proportional to F⁴ > 0. Since r<⁴/r>⁵ ≤ r<²/r>³, F⁴ ≤ F², so B = (9F² − 5F⁴)/441 > 0. The successive differences are

P(d⁷) − P(d⁶) = (3/2)B
P(d⁴) − P(d⁷) = 2B + C
P(d⁵) − P(d⁴) = (3/2)B

Hence P(d⁶) < P(d⁷) < P(d⁴) < P(d⁵).

Problem 5. Can an intermediate spin intervene?

For d⁵ and d⁶, moving one electron instead of two gives t₂⁴e¹ with S = 3/2 and t₂⁵e¹ with S = 1. Show that neither lies below both the high-spin and the low-spin state.

Solution. The sum Σ J(ζ,b) = 5·A + 7·C fixes the missing integral J(ζ,u) = A − 4B + C.

For d⁵ let ζ be doubly occupied. The four parallel spins give 6·A − 21·B. The opposite spin in ζ adds 5·A + 7·C − J(ζ,e′), where e′ is the empty e orbital. The lower choice is e′ = v, with the total 10·A − 25·B + 6·C.

For d⁶ let ζ be singly occupied. The four parallel spins again give 6·A − 21·B, and the two opposite spins in ξ and η repel each other with A − 5·B. Their repulsion with the parallel spins is 2(5·A + 7·C) − J(ξ,e′) − J(η,e′). Problem 3 gave the sum of J between an e orbital and the three t₂ orbitals as 3·A + 3·C, so the last two terms sum to 3·A + 3·C − J(ζ,e′). The lower choice is e′ = u, with the total 15·A − 30·B + 12·C. Other choices of the t₂ orbital follow by relabelling the axes.

With the field energy included, the conditions for the intermediate state to lie lowest are

d⁵: Δ > 10B + 6C (below high spin) and Δ < 5B + 4C (below low spin)
d⁶: Δ > 5B + 5C (below high spin) and Δ < 3C (below low spin)

For positive B and C each pair is contradictory. For d⁷ the question does not arise: three holes allow S = 3/2 or S = 1/2.

Problem 6. Ni³⁺ in LaNiO₃

Treat the nickel site of LaNiO₃ as an ion in a regular NiO₆ octahedron. The model has the assumed parameters B = 0.08 eV, C = 0.36 eV and Δ = 2.0 eV. Find its spin state and the energy separating it from the alternative. By what common factor must B and C grow to reverse the order? What would d⁴, d⁵ and d⁶ ions do with the same parameters?

Solution. With La³⁺ and O²⁻, charge neutrality requires Ni³⁺. Nickel has 28 electrons; removing three and setting aside the 18 core electrons leaves d⁷. The competing states are t₂⁵e² with S = 3/2 and t₂⁶e¹ with S = 1/2. The threshold is

P(d⁷) = 4(B + C) = 1.76 eV.

The assumed Δ exceeds it, so the model ion is low spin, t₂⁶e¹ with S = 1/2. Its energy relative to the high-spin state is

E(low) − E(high) = P − Δ = −0.240 eV.

Because P is linear in B and C, multiplying both by λ at fixed Δ moves the threshold to λP. The high-spin state becomes the lower one when λ > Δ/P = 1.14.

For the other fillings the same B and C give

P(d⁴) = 2.28 eV
P(d⁵) = 2.40 eV
P(d⁶) = 1.64 eV

At the assumed Δ the d⁶ ion is low spin like d⁷, while the d⁴ and d⁵ ions are high spin. These assignments belong to the model parameters. For Ni³⁺ in any regular octahedron that meets the stated premises, the diagonal criterion for low spin is

10Dq > 4B + 4C.